**Self-scattering Monte Carlo against Boltzmann solutions**

For a constant collision rate $1/\tau$ with Maxwellian redraw, the drift velocity is $v_d=eF\tau/m$ and the mean energy is $3kT/2+mv_d^2$. Here $eF$ is the force, $m$ the effective mass, $T$ the lattice temperature and $\Gamma$ the total event rate, including self-scattering. The program asserts that simulated drifts and mean energies agree with the reference values within five standard errors, and it tests the full energy distribution. For the GaAs film example, the drift is $(1.305\pm0.003)\times10^7$ cm/s against a formula value of 1.313, a deviation of about 2.5 standard errors. With an energy-dependent rate, the simulation agrees with a direct numerical solution of the Boltzmann equation. Choosing $\Gamma$ below the largest collision rate raises the drift by 27 percent in the case tested. A further run with slower energy relaxation leaves the drift unchanged within error but raises the mean energy from 45 to 65 meV.

## Program and output

```python
"""Ensemble Monte Carlo with Rees self-scattering against Boltzmann solutions.

Result under test: with constant collision rate 1/tau and Maxwellian redraw,
  drift velocity = e F tau / m,  mean energy = 3kT/2 + m * drift**2,
and the energy distribution follows from the x-velocity density
  g(u) = exp(1/(2 a^2) - u/a) * Phi(u - 1/a) / a.
Scaled symbols: u velocity / sqrt(kT/m), energy / kT, time / tau,
a = drift velocity / sqrt(kT/m), gamma = total event rate * tau.
Self-scattering is also tested with an energy-dependent collision rate.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.special import erf, gammainc, log_ndtr


def normal_density(u):
    return np.exp(-0.5 * u * u) / np.sqrt(2 * np.pi)


def x_density(u, a):
    return np.exp(0.5 / a**2 - u / a + log_ndtr(u - 1 / a)) / a


def energy_table(a):
    """Scaled speed grid, energy density and cumulative distribution."""
    c = np.linspace(0, 25, 50001)
    inner = (x_density(c, a) + x_density(-c, a)) * np.exp(c * c / 2)
    density = np.exp(-c * c / 2) * cumulative_trapezoid(inner, c, initial=0)
    cumulative = (erf(c / np.sqrt(2)) - density
                  - a * (x_density(c, a) - x_density(-c, a)))
    return c, density, cumulative


def energy_of(u):
    return 0.5 * np.einsum("ij,ij->j", u, u)


def constant_rate(energy):
    return np.ones_like(energy)


def varying_rate(energy):
    return 0.5 + 2 * energy / (1 + energy)


VARYING_MAX = 2.5


def thermal_redraw(old, rng):
    return rng.standard_normal(old.shape)


def rate_weighted_redraw(old, rng):
    """Velocity density proportional to varying_rate * Maxwellian."""
    new = rng.standard_normal(old.shape)
    draw = rng.random(old.shape[1]) * VARYING_MAX
    pending = np.flatnonzero(draw >= varying_rate(energy_of(new)))
    while pending.size:
        trial = rng.standard_normal((3, pending.size))
        new[:, pending] = trial
        draw = rng.random(pending.size) * VARYING_MAX
        pending = pending[draw >= varying_rate(energy_of(trial))]
    return new


def mixed_redraw(thermal_share):
    """A share of collisions thermalizes; the others are elastic, isotropic."""
    def redraw(old, rng):
        new = rng.standard_normal(old.shape)
        elastic = rng.random(old.shape[1]) >= thermal_share
        scale = np.sqrt(energy_of(old) / energy_of(new))
        new[:, elastic] *= scale[elastic]
        return new
    return redraw


def run_ensemble(rate, redraw, gamma, a, marks, steady_from, n, seed,
                 threshold=np.inf):
    rng = np.random.default_rng(seed)
    u = rng.standard_normal((3, n))
    clock = np.zeros(n)
    next_event = rng.exponential(1 / gamma, n)
    events = real_events = used = 0
    sum_v, sum_e, above = np.zeros(n), np.zeros(n), 0.0
    history = []
    for mark in marks:
        active = np.flatnonzero(next_event < mark)
        while active.size:
            u[0, active] += a * (next_event[active] - clock[active])
            clock[active] = next_event[active]
            chance = rate(energy_of(u[:, active]))
            real = active[rng.random(active.size) * gamma < chance]
            u[:, real] = redraw(u[:, real], rng)
            events += active.size
            real_events += real.size
            next_event[active] += rng.exponential(1 / gamma, active.size)
            active = active[next_event[active] < mark]
        u[0] += a * (mark - clock)
        clock[:] = mark
        energy = energy_of(u)
        history.append((u[0].mean(), u[0].std() / np.sqrt(n),
                        energy.mean(), energy.std() / np.sqrt(n)))
        if mark >= steady_from:
            sum_v += u[0]
            sum_e += energy
            above += np.mean(energy > threshold)
            used += 1
    v, e = sum_v / used, sum_e / used
    return dict(v=v.mean(), v_se=v.std() / np.sqrt(n), e=e.mean(),
                e_se=e.std() / np.sqrt(n), energy=energy, history=history,
                events=events, real=real_events / events, above=above / used)


def agrees(value, error, exact):
    return abs(value - exact) < 5 * error


def scaled_deviation(samples, cumulative):
    """Largest cumulative deviation times sqrt(sample count)."""
    x = np.sort(samples)
    n = x.size
    model = cumulative(x)
    upper = np.max(np.arange(1, n + 1) / n - model)
    lower = np.max(model - np.arange(n) / n)
    return np.sqrt(n) * max(upper, lower)


def boltzmann_steady(out_rate, a):
    """Integrate a df/du = varying_rate*f0 - out_rate*f along the field."""
    w, weight = np.polynomial.laguerre.laggauss(60)
    h = 0.02
    grid = np.arange(-8, 20 + h / 2, h)

    def slope(u, f):
        e = w + 0.5 * u * u
        return (varying_rate(e) * normal_density(u) - out_rate(e) * f) / a

    f = np.zeros_like(w)
    rows = [f]
    for u in grid[:-1]:
        k1 = slope(u, f)
        k2 = slope(u + h / 2, f + h * k1 / 2)
        k3 = slope(u + h / 2, f + h * k2 / 2)
        k4 = slope(u + h, f + h * k3)
        f = f + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        rows.append(f)
    f = np.array(rows)
    norm = trapezoid(f @ weight, grid)
    velocity = trapezoid(grid * (f @ weight), grid) / norm
    energy = trapezoid(f @ (weight * w) + grid**2 / 2 * (f @ weight), grid)
    return velocity, energy / norm


# Example inputs: rough typical values for an n-type GaAs thin film.
e, hbar, k = sc.e, sc.hbar, sc.k
temperature, mass_ratio, tau = 300.0, 0.067, 0.25e-12
field, density, thickness = 2.0e5, 1.0e22, 1.0e-6
mass, kt = mass_ratio * sc.m_e, k * temperature
v_unit = np.sqrt(kt / mass)
mobility = e * tau / mass
drift = mobility * field
a_film = drift / v_unit
mev = kt / e * 1e3
valley_gap = 0.29            # eV, Gamma to L, rough
valley_scaled = valley_gap * e / kt

# Analytic solution: Boltzmann residual, moments and energy density.
for a in (a_film, 1.5):
    u = np.linspace(-4, 8, 121)
    step = 1e-3
    gradient = (x_density(u + step, a) - x_density(u - step, a)) / (2 * step)
    residual = a * gradient + x_density(u, a) - normal_density(u)
    assert np.max(np.abs(residual)) < 1e-5
    u = np.linspace(-10, 70, 80001)
    g = x_density(u, a)
    assert abs(trapezoid(g, u) - 1) < 1e-6
    assert abs(trapezoid(u * g, u) - a) < 1e-6
    assert abs(1 + trapezoid(u * u * g, u) / 2 - 1.5 - a * a) < 1e-6
    c, p, cumulative = energy_table(a)
    direct = cumulative_trapezoid(p * c, c, initial=0)
    assert np.max(np.abs(direct - cumulative)) < 1e-5
    for speed in (0.5, 1.5, 3.0, 4.5):
        def shifted(x):
            w = a * x
            pair = (np.exp(-(speed - w)**2 / 2)
                    - np.exp(-(speed + w)**2 / 2))
            return np.exp(-x) * pair / (w * np.sqrt(2 * np.pi))
        mixture = quad(shifted, 0, 60, limit=300, points=[1, 5, 15])[0]
        assert abs(np.interp(speed, c, p) / mixture - 1) < 1e-4

# First real collision during acceleration, with null events left out.
rng = np.random.default_rng(11)
n_first = 100000
times, pending = np.zeros(n_first), np.arange(n_first)
while pending.size:
    times[pending] += rng.exponential(1 / VARYING_MAX, pending.size)
    energy = 0.5 * ((-1.5 + times[pending])**2 + 0.25)
    draw = rng.random(pending.size) * VARYING_MAX
    pending = pending[draw >= varying_rate(energy)]
t = np.linspace(0, 40, 40001)
hazard = varying_rate(0.5 * ((-1.5 + t)**2 + 0.25))
survival = np.exp(-cumulative_trapezoid(hazard, t, initial=0))
ks_first = scaled_deviation(times, lambda x: 1 - np.interp(x, t, survival))
assert ks_first < 2.2

# Film example, including the switch-on transient.
early = [0.5, 1.0, 2.0, 4.0]
n_film, gamma_film = 200000, 3.0
film = run_ensemble(constant_rate, thermal_redraw, gamma_film, a_film,
                    early + [12, 14, 16, 18, 20], 12, n_film, 21)
energy_exact = 1.5 + a_film**2
assert agrees(film["v"], film["v_se"], a_film)
assert agrees(film["e"], film["e_se"], energy_exact)
real_error = np.sqrt((1 / gamma_film) * (1 - 1 / gamma_film) / film["events"])
assert agrees(film["real"], real_error, 1 / gamma_film)
transient = []
for time, (v, v_se, en, en_se) in zip(early, film["history"]):
    v_ref = a_film * (1 - np.exp(-time))
    e_ref = 1.5 + a_film**2 * (1 - (1 + time) * np.exp(-time))
    assert agrees(v, v_se, v_ref) and agrees(en, en_se, e_ref)
    transient.append((time, v, v_ref, en, e_ref))
c, p, cumulative = energy_table(a_film)


def film_cumulative(energy):
    return np.interp(np.sqrt(2 * energy), c, cumulative)


ks_film = scaled_deviation(film["energy"], film_cumulative)
assert ks_film < 2.2
edges = np.array([0, 25, 50, 100, 200])
bins = []
for i, low in enumerate(edges):
    high = edges[i + 1] if i + 1 < edges.size else np.inf
    inside = (film["energy"] >= low / mev) & (film["energy"] < high / mev)
    top = film_cumulative(high / mev) if np.isfinite(high) else 1.0
    share = top - film_cumulative(low / mev)
    assert agrees(inside.mean(), np.sqrt(share * (1 - share) / n_film), share)
    bins.append((low, high, inside.mean(), share))

# Strong field: correct shape against a Maxwellian of equal mean energy.
a_strong = 1.5
strong = run_ensemble(constant_rate, thermal_redraw, 2.0, a_strong,
                      [14, 16, 18], 14, 100000, 31)
assert agrees(strong["v"], strong["v_se"], a_strong)
assert agrees(strong["e"], strong["e_se"], 1.5 + a_strong**2)
cs, ps, cum_s = energy_table(a_strong)
ks_strong = scaled_deviation(
    strong["energy"], lambda x: np.interp(np.sqrt(2 * x), cs, cum_s))
hot = (1.5 + a_strong**2) / 1.5
ks_hot = scaled_deviation(strong["energy"], lambda x: gammainc(1.5, x / hot))
assert ks_strong < 2.2 and ks_hot > 5

# Energy-dependent collision rate: valid and invalid choices of gamma.
varying = []
for gamma, seed in ((VARYING_MAX, 41), (1.5, 42)):
    mc = run_ensemble(varying_rate, rate_weighted_redraw, gamma, 1.0,
                      [14, 16, 18, 20], 14, 100000, seed)
    ref = boltzmann_steady(lambda x: np.minimum(varying_rate(x), gamma), 1.0)
    assert agrees(mc["v"], mc["v_se"], ref[0])
    assert agrees(mc["e"], mc["e_se"], ref[1])
    varying.append((gamma, mc, ref))
assert abs(varying[1][1]["v"] - varying[0][2][0]) > 5 * varying[1][1]["v_se"]

# Slower energy relaxation at the same momentum relaxation time.
tau_energy = 1.0e-12         # s, rough
slow = run_ensemble(constant_rate, mixed_redraw(tau / tau_energy), 1.5,
                    a_film, [40, 44, 48, 52], 40, 60000, 51, valley_scaled)
slow_exact = 1.5 + e * field * drift * tau_energy / kt
assert agrees(slow["v"], slow["v_se"], a_film)
assert agrees(slow["e"], slow["e_se"], slow_exact)

# Sizes of neglected effects; material values below are rough.
kt_hot = slow_exact * kt / 1.5
valley_ratio = (0.56 / mass_ratio)**1.5 * np.exp(-valley_gap * e / kt_hot)
valley_share = valley_ratio / (1 + valley_ratio)
states = 2 * (mass * kt / (2 * np.pi * hbar**2))**1.5
free_path = np.sqrt(8 / np.pi) * v_unit * tau
power = e * density * drift * field
heat_rate = power / 1.75e6 * 1e-6
phonon_share = 1 - film_cumulative(36 / mev)
mass_shift = 2 * 0.6 * energy_exact * mev / 1e3
igzo_mass, igzo_mobility = 0.34 * sc.m_e, 15e-4
igzo_tau = igzo_mobility * igzo_mass / e
igzo_path = np.sqrt(8 * kt / (np.pi * igzo_mass)) * igzo_tau

cm7 = v_unit * 100 / 1e7
print(f"film: T {temperature:.0f} K, mass {mass_ratio} m0, "
      f"tau {tau*1e12:.2f} ps")
print(f"field {field/1e5:.1f} kV/cm, density {density/1e6:.1e} cm^-3, "
      f"thickness {thickness*1e9:.0f} nm")
print(f"kT {mev:.2f} meV, velocity unit {cm7:.3f}e7 cm/s, a {a_film:.4f}")
print(f"mobility e tau/m: {mobility*1e4:.0f} cm2/Vs")
print(f"electrons {n_film}, gamma*tau {gamma_film:.1f}, "
      f"events {film['events']}, real share {film['real']:.4f}")
print(f"drift MC {film['v']*cm7:.4f} +- {film['v_se']*cm7:.4f}, "
      f"formula {a_film*cm7:.4f} (1e7 cm/s)")
print(f"mean energy MC {film['e']*mev:.3f} +- {film['e_se']*mev:.3f}, "
      f"formula {energy_exact*mev:.3f} meV")
print(f"equilibrium energy {1.5*mev:.3f} meV, "
      f"heating m*v^2 {a_film**2*mev:.3f} meV")
print("switch-on: ps; velocity MC, formula (1e7 cm/s); energy MC, formula meV")
for time, v, v_ref, en, e_ref in transient:
    print(f"  {time*tau*1e12:.3f}; {v*cm7:.4f}, {v_ref*cm7:.4f}; "
          f"{en*mev:.2f}, {e_ref*mev:.2f}")
print("energy bin (meV): share MC, share formula")
for low, high, share_mc, share in bins:
    print(f"  {low:.0f} to {high:.0f}: {share_mc:.5f}, {share:.5f}")
print(f"scaled cumulative deviation, film: {ks_film:.2f} (limit 2.2)")
print(f"same, first real collision time: {ks_first:.2f}")
print(f"strong field a {a_strong}: drift {strong['v']:.4f} +- "
      f"{strong['v_se']:.4f}, energy {strong['e']:.4f} +- "
      f"{strong['e_se']:.4f} kT")
print(f"  formula energy {1.5+a_strong**2:.4f} kT")
print(f"  deviation: derived shape {ks_strong:.2f}, "
      f"Maxwellian of equal energy {ks_hot:.1f}")
print("rate*tau = 0.5 + 2x/(1+x), x = energy/kT, a = 1, scaled results:")
for gamma, mc, ref in varying:
    print(f"  gamma {gamma}: drift MC {mc['v']:.4f} +- {mc['v_se']:.4f}, "
          f"Boltzmann {ref[0]:.4f}")
    print(f"    energy MC {mc['e']:.4f} +- {mc['e_se']:.4f}, "
          f"Boltzmann {ref[1]:.4f}")
print(f"bias of drift from gamma too small: "
      f"{100*(varying[1][2][0]/varying[0][2][0]-1):.1f} %")
print(f"energy relaxation {tau_energy*1e12:.1f} ps: drift MC "
      f"{slow['v']*cm7:.4f} +- {slow['v_se']*cm7:.4f} (1e7 cm/s)")
print(f"  energy MC {slow['e']*mev:.2f} +- {slow['e_se']*mev:.2f}, "
      f"formula {slow_exact*mev:.2f} meV")
print(f"  electron temperature from mean energy {kt_hot/k:.0f} K")
print(f"share above {valley_gap} eV: fast relaxation "
      f"{1-film_cumulative(valley_scaled):.1e}, slow {slow['above']:.1e}")
print(f"L-valley share, quasi-equilibrium estimate: {100*valley_share:.1f} %")
print(f"share above 36 meV phonon energy: {100*phonon_share:.1f} %")
print(f"nonparabolic mass increase at mean energy: {100*mass_shift:.1f} %")
print(f"broadening hbar/tau: {hbar/tau/e*1e3:.2f} meV, "
      f"{hbar/tau/kt:.3f} kT")
print(f"degeneracy n/Nc: {density/states:.3f}")
print(f"mean free path {free_path*1e9:.0f} nm, "
      f"path/thickness {free_path/thickness:.3f}")
print(f"field energy per free path {field*free_path*1e3:.1f} meV; "
      f"length to gain 1.42 eV gap {1.42/field*1e9:.0f} nm")
print(f"Joule heating without heat loss: {heat_rate:.1f} K per microsecond")
print(f"a-InGaZnO, 15 cm2/Vs, 0.34 m0: tau {igzo_tau*1e15:.2f} fs, "
      f"hbar/tau {hbar/igzo_tau/kt:.1f} kT")
print(f"  free path {igzo_path*1e9:.2f} nm")
print("all tests passed")
```

Output:

```
film: T 300 K, mass 0.067 m0, tau 0.25 ps
field 2.0 kV/cm, density 1.0e+16 cm^-3, thickness 1000 nm
kT 25.85 meV, velocity unit 2.605e7 cm/s, a 0.5038
mobility e tau/m: 6563 cm2/Vs
electrons 200000, gamma*tau 3.0, events 12002648, real share 0.3332
drift MC 1.3046 +- 0.0032, formula 1.3126 (1e7 cm/s)
mean energy MC 45.225 +- 0.045, formula 45.341 meV
equilibrium energy 38.778 meV, heating m*v^2 6.563 meV
switch-on: ps; velocity MC, formula (1e7 cm/s); energy MC, formula meV
  0.125; 0.5124, 0.5164; 39.39, 39.37
  0.250; 0.8245, 0.8297; 40.60, 40.51
  0.500; 1.1345, 1.1349; 42.67, 42.68
  1.000; 1.2865, 1.2885; 44.65, 44.74
energy bin (meV): share MC, share formula
  0 to 25: 0.36667, 0.36449
  25 to 50: 0.29731, 0.29805
  50 to 100: 0.24794, 0.25014
  100 to 200: 0.08134, 0.08028
  200 to inf: 0.00673, 0.00704
scaled cumulative deviation, film: 1.41 (limit 2.2)
same, first real collision time: 1.07
strong field a 1.5: drift 1.5081 +- 0.0036, energy 3.7798 +- 0.0120 kT
  formula energy 3.7500 kT
  deviation: derived shape 0.89, Maxwellian of equal energy 45.4
rate*tau = 0.5 + 2x/(1+x), x = energy/kT, a = 1, scaled results:
  gamma 2.5: drift MC 0.5269 +- 0.0018, Boltzmann 0.5286
    energy MC 1.8036 +- 0.0024, Boltzmann 1.8030
  gamma 1.5: drift MC 0.6735 +- 0.0021, Boltzmann 0.6731
    energy MC 2.1288 +- 0.0032, Boltzmann 2.1298
bias of drift from gamma too small: 27.3 %
energy relaxation 1.0 ps: drift MC 1.3033 +- 0.0071 (1e7 cm/s)
  energy MC 64.81 +- 0.18, formula 65.03 meV
  electron temperature from mean energy 503 K
share above 0.29 eV: fast relaxation 1.1e-03, slow 1.4e-02
L-valley share, quasi-equilibrium estimate: 2.9 %
share above 36 meV phonon energy: 48.5 %
nonparabolic mass increase at mean energy: 5.4 %
broadening hbar/tau: 2.63 meV, 0.102 kT
degeneracy n/Nc: 0.023
mean free path 104 nm, path/thickness 0.104
field energy per free path 20.8 meV; length to gain 1.42 eV gap 7100 nm
Joule heating without heat loss: 24.0 K per microsecond
a-InGaZnO, 15 cm2/Vs, 0.34 m0: tau 2.90 fs, hbar/tau 8.8 kT
  free path 0.54 nm
all tests passed
```
